The thickness range left after local planarisation: a two-region model

What you will show

An oxide film covers the metal lines of a logic die. It starts with raised areas over the lines and recessed areas between them, separated everywhere by the same step h₀. Polishing removes the steps. You will show that once the last step has gone, two regions with effective densities ρ₁ and ρ₂ differ in thickness by

z₂ − z₁ = h₀(ρ₂ − ρ₁),

and that further polishing at a common blanket rate leaves this difference unchanged.

The model has two regions, so that there is a difference to follow. Each region is given two levels, raised and recessed, so that each has a step to remove. This makes four heights.

Premises and conventions

Heights are measured upward from the plane of the line tops, so the height z of a raised surface is the oxide thickness over a line. Region 1 is sparse and region 2 is dense, with 0 < ρ₁ < ρ₂ < 1. Density means the fraction of the surface that is raised, averaged over the pad's averaging window. Both regions are taken wide enough that, at the points followed here, this effective density equals the raised fraction nearby.

The rigid-pad density model rests on four premises.

1. Both raised surfaces start at height D, and both recessed surfaces start at D − h₀.
2. While a region still has a step, the pad touches its raised areas and leaves its recessed areas alone.
3. Every region carries the same mean pressure, whatever its height relative to other regions. The pad is thus rigid across a local step but follows height differences between regions.
4. The removal rate is proportional to the local contact pressure at fixed sliding speed (Preston's law). A flat film loses height at the blanket rate K, which is the same in both regions.

For numbers, take the step h₀ = 800 nm and the densities ρ₁ = 0.20 and ρ₂ = 0.60. The starting thickness D = 2000 nm and the blanket rate K = 4 nm/s are assumed values. The numerical results belong to this model die.

Step 1. How fast does a raised area fall?

Pause and predict: both regions carry the same mean pressure. Which raised surface falls faster?

Answer: the sparse one. If the mean pressure is P and a fraction ρ of the surface carries the load, the contact pressure is P/ρ. Preston's law then gives

raised-area rate = K/ρ while a step remains,
rate of the whole flat surface = K after the step has gone.

In the model die the raised surface falls at 20 nm/s in region 1 and at 6.67 nm/s in region 2.

Step 2. When does each step vanish?

It helps to replace time by the blanket removal q, the height that a flat film would have lost so far. For constant K, q = Kt. If K varies in time but stays common to both regions, q is the time integral of K, and every formula in q below stays the same.

The recessed surface stands still while the raised one falls by q/ρ. The remaining step is therefore

S = h₀ − q/ρ for q ≤ ρh₀, and S = 0 afterwards.

The step vanishes at q = ρh₀. This is also a statement about volume: per unit area of the region, the raised material above the recessed level has volume ρh₀, and polishing removes volume at the rate K.

Pause and predict: which region is flat first, and at what height does each one become flat?

Answer: region 1 is flat first, at t₁ = ρ₁h₀/K = 40 s. Region 2 follows at t₂ = ρ₂h₀/K = 120 s. Each becomes flat at the same height, D − h₀ = 1200 nm, because a step closes when the raised surface reaches the untouched recessed surface. The regions pass through this height at different times, and that delay produces the final difference.

Step 3. Follow the delay

Between t₁ and t₂, region 1 is a flat film and loses height at the blanket rate K. Region 2 is still closing its step.

Pause and predict: how far below D − h₀ is region 1 when region 2 arrives there?

Answer: it has moved down by the blanket removal during the delay,

K(t₂ − t₁) = ρ₂h₀ − ρ₁h₀ = h₀(ρ₂ − ρ₁).

Region 2 is at D − h₀ at that moment, so this is the thickness difference, and the dense region is the thicker one. For the model die it is 320 nm.

From then on both regions are flat and both fall at K. Subtracting two equal rates gives

d(z₂ − z₁)/dt = −K + K = 0.

The difference is frozen. Written out for q ≥ ρ₂h₀, the two heights are

z₁ = D − h₀ + ρ₁h₀ − q,
z₂ = D − h₀ + ρ₂h₀ − q.

The starting thickness D and the removal q cancel in the difference. The step and the two densities remain.

Step 4. The whole course of the difference

Pause and predict: the difference in raised-surface height starts at zero. Does it climb steadily to its frozen value?

Answer: no. It overshoots. The three stages are as follows.

Stage A, 0 ≤ q ≤ ρ₁h₀. Both regions have steps, and
z₂ − z₁ = q(1/ρ₁ − 1/ρ₂).
This grows, because the sparse region falls faster.

Stage B, ρ₁h₀ ≤ q ≤ ρ₂h₀. Region 1 is flat and region 2 is not, so
z₂ − z₁ = h₀(1 − ρ₁) + q − q/ρ₂.
This shrinks, because the raised areas of region 2 now fall at K/ρ₂ while region 1 falls at K.

Stage C, q ≥ ρ₂h₀. Both regions are flat, and
z₂ − z₁ = h₀(ρ₂ − ρ₁).

The formulas agree where the stages meet. At q = ρ₁h₀, stages A and B both give the peak value

h₀(1 − ρ₁/ρ₂) = h₀(ρ₂ − ρ₁)/ρ₂.

The frozen difference is therefore ρ₂ times the peak. At q = ρ₂h₀, stage B gives h₀(1 − ρ₁) + ρ₂h₀ − h₀, which is the value of stage C.

Here is the course for the model die, with an extra polish of 30 s after region 2 has become flat.

Start: z₁ = 2000 nm, z₂ = 2000 nm, difference 0.
At 40 s: z₁ = 1200 nm, z₂ = 1733 nm, difference 533 nm.
At 120 s: z₁ = 880 nm, z₂ = 1200 nm, difference 320 nm.
At 150 s: z₁ = 760 nm, z₂ = 1080 nm, difference 320 nm.

The extra polish took 120 nm from both regions and nothing from their difference. It thinned the oxide over the lines without making the die more uniform.

Step 5. A second route: look at the mean level

The raised surfaces show an overshoot. Is there a height that does not?

Pause and predict: how fast does the mean surface level of a region fall while the region still has a step?

Answer: a fraction ρ of the area falls at K/ρ and the rest stands still. The mean level falls at ρ × K/ρ = K. This is the blanket rate, and the density has dropped out.

Let m be the mean level. It lies ρS above the recessed surface. Before the step closes,

m = (D − h₀) + ρ(h₀ − q/ρ) = D − h₀ + ρh₀ − q.

After the step closes, the flat surface is the mean level, and it continues along the same line. Hence, at every q,

m₂ − m₁ = h₀(ρ₂ − ρ₁).

The difference in mean level was present before polishing began. The dense region started with more raised material, and both regions lose material at the same rate per unit area. Polishing converts this difference in mean level into a difference between two flat surfaces.

The overshoot now has a simple origin. A raised surface lies (1 − ρ)S above its mean level, so

z = m + (1 − ρ)S.

At the start the two excesses (1 − ρ)h₀ cancel the difference in mean level, and the raised surfaces are equally high. At t₁ the excess of region 1 has gone while part of that of region 2 remains, which gives the peak. When both steps have vanished, z equals m in each region and the frozen value is left.

Step 6. From two regions to a whole die

Let the effective density ρ(x) vary over the die between ρ_min and ρ_max, with the same D, h₀ and K everywhere. The argument of Step 2 applies at each point: the surface becomes flat locally at q = ρ(x)h₀ and height D − h₀, and then falls at K. Once q ≥ ρ_max h₀, every local step has gone and

z(x) = D − h₀ + ρ(x)h₀ − q.

For any two points x and x′,

z(x) − z(x′) = h₀[ρ(x) − ρ(x′)],

and the within-die range is

z_max − z_min = h₀(ρ_max − ρ_min).

Pause and predict: add a third region with density 0.40 to the model die. What happens to the range?

Answer: nothing. At 150 s the new region has thickness 920 nm, which lies between the other two. The two-region model therefore gives the same range as the general statement when its regions carry the lowest and highest effective densities: 320 nm.

Step 7. Where the planarisation length enters

The density in these formulas is the effective one. To see what that changes, take a layout that varies in one direction x. Define the effective density at x as the plain average of the layout density over a window of width ℓ centred there, and call ℓ the planarisation length. The model now sets the raised-area rate to K/ρ(x) with this averaged density.

Put a boundary at x = 0, with layout density ρ₁ on the left and ρ₂ on the right. For |x| ≤ ℓ/2 the window holds a length ℓ/2 − x of the first and ℓ/2 + x of the second. The average is

ρ(x) = (ρ₁ + ρ₂)/2 + (ρ₂ − ρ₁)x/ℓ.

Pause and predict: what shape does the frozen surface have across the boundary?

Answer: thickness follows effective density, so the surface is a straight ramp of width ℓ and height h₀(ρ₂ − ρ₁). With an assumed planarisation length of 4 mm, its slope is 80 nm/mm. Beyond the ramp the effective and layout densities agree, and this is where the regions of the two-region model are sampled.

Now replace the wide dense region by a dense stripe of width w < ℓ, with sparse layout extending beyond the window on both sides. At its centre the window holds a length w of density ρ₂ and a length ℓ − w of density ρ₁. The effective density there is ρ₁ + (ρ₂ − ρ₁)w/ℓ, so the stripe ends up thicker than its distant surroundings by

h₀(ρ₂ − ρ₁)w/ℓ.

For a stripe 1.5 mm wide this is 120 nm. The layout densities are those of the wide regions, but the range is smaller because the effective densities lie closer together.

Step 8. Which premise does the freezing?

Pause and predict: which of the four premises would you change to let further polishing reduce the range?

Answer: the common rate after local planarisation, which follows from premises 3 and 4. As a contrast, let the two flat regions polish at rates that depend on height,

rate of region i = K[1 + (zᵢ − z̄)/λ], with z̄ = (z₁ + z₂)/2,

where λ is a length. Write Δ = z₂ − z₁ and let q′ be the further blanket removal, counted from the moment region 2 becomes flat. Subtracting the two rates gives

dΔ/dq′ = −Δ/λ, so Δ = h₀(ρ₂ − ρ₁)exp(−q′/λ).

With an assumed λ of 1000 nm, the extra 120 nm of blanket removal would lower the difference from 320 nm to 284 nm. As λ grows without limit, the exponential tends to 1 for any fixed q′, and the frozen difference returns.

Check yourself

Problem 1. The polish of the two-region die is stopped at 80 s. Find the step that remains in region 2 and the difference between the raised surface of region 2 and the flat surface of region 1.

Solution. The blanket removal is q = Kt = 320 nm, which lies in stage B. The remaining step is h₀ − q/ρ₂ = 267 nm. The difference is h₀(1 − ρ₁) + q − q/ρ₂ = 427 nm. It is still above the frozen value because region 2 has not become flat.

Problem 2. The frozen range must not exceed 200 nm. The step and the highest effective density stay as they are. What is the smallest permitted value of the lowest effective density?

Solution. The condition h₀(ρ_max − ρ_min) ≤ 200 nm gives ρ_min ≥ ρ_max − (200 nm)/h₀ = 0.350. A longer polish at the common blanket rate cannot replace this change of layout, since q does not appear in the condition.

Problem 3. The film is deposited thicker, so that D rises by the same amount in both regions while h₀ and the densities stay fixed. How does the frozen range change?

Solution. It does not change. D enters z₁ and z₂ equally and cancels. The thicker film permits more removal before the line tops are reached, but the range remains h₀(ρ₂ − ρ₁).